# Spinning-sideband moments and recovery of chemical-shift tensor principal values: test program

```python
# Maricq-Waugh moments of a magic-angle-spinning sideband manifold.
# Isolated spin-1/2, traceless shift tensor A (kHz) with principal values
# Azz=delta, Axx=-delta(1+eta)/2, Ayy=-delta(1-eta)/2; rotor rate nur (kHz),
# rotor angle theta, rotor phase phi, frequency nu(phi)=b.A_R.b, b the field direction.
# At the magic angle the powder intensities I_N lie at N*nur and M_n = sum (N nur)^n I_N.
# At other theta the lines of each crystallite lie at its mean frequency plus N*nur, and
# M_n is the powder average taken with those positions. Claims:
# M1=0, M2=delta^2(3+eta^2)/15, M3=2 delta^3(1-eta^2)/35 for every nur,
# M4=delta^4(3+eta^2)^2/105 + 3 sin^2(theta) nur^2 M2, and with
# x=7|M3|/(2 sqrt5 M2^1.5), a=arccos(x)/3: delta=sgn(M3) sqrt(5 M2) cos a, eta=sqrt3 tan a
# for M3 nonzero. At M3=0 (eta=1) delta=+-sqrt(5 M2) cos a with either sign, and invert(),
# which uses sign(0)=0, does not apply.
import numpy as np
import sympy as sp

MAGIC = np.arccos(1/np.sqrt(3))

def tensor(d, e):
    return np.diag([-d*(1+e)/2, -d*(1-e)/2, d])

def rot(alpha, beta):
    ca, sa, cb, sb = np.cos(alpha), np.sin(alpha), np.cos(beta), np.sin(beta)
    return np.array([[cb, 0, sb], [0, 1, 0], [-sb, 0, cb]]) @ np.array([[ca, -sa, 0], [sa, ca, 0], [0, 0, 1]])

def field(phi, th):
    phi = np.atleast_1d(phi)
    return np.stack([np.sin(th)*np.cos(phi), np.sin(th)*np.sin(phi), np.cos(th)+0*phi], 1)

def powder(A, nb, na):
    u, w = np.polynomial.legendre.leggauss(nb)
    Rs = np.array([rot(2*np.pi*k/na, np.arccos(ui)) for ui in u for k in range(na)])
    return Rs @ A @ Rs.transpose(0, 2, 1), np.repeat(w/2/na, na)

def lines(AR, nur, th=MAGIC, P=128):
    b = field(2*np.pi*np.arange(P)/P, th)
    nuhat = np.fft.fft(np.einsum('kpj,pj->kp', b @ AR, b), axis=1)/P
    N = np.rint(np.fft.fftfreq(P, 1/P))
    ph = np.zeros_like(nuhat)
    ph[:, 1:] = nuhat[:, 1:]/(1j*N[1:]*nur)
    F = np.fft.fft(np.exp(1j*np.fft.ifft(ph, axis=1).real*P), axis=1)/P
    return N, abs(F)**2, nuhat

def moments(A, nur, th=MAGIC, nb=8, na=12):
    AR, w = powder(A, nb, na)   # exact: carousel moments are low-degree polynomials
    N, I, nuhat = lines(AR, nur, th)
    pos = nuhat[:, :1].real + N*nur
    return [w @ (I*pos**n).sum(1) for n in range(5)], w @ (I*(N*nur)**2).sum(1)

def formula(d, e, nur, th=MAGIC):
    m2 = d*d*(3+e*e)/15
    return [1, 0, m2, 2*d**3*(1-e*e)/35, d**4*(3+e*e)**2/105 + 3*np.sin(th)**2*nur**2*m2]

def invert(m2, m3):
    x = 7*abs(m3)/(2*np.sqrt(5)*m2**1.5)
    a = np.arccos(min(x, 1.0))/3
    return np.sign(m3)*np.sqrt(5*m2)*np.cos(a), np.sqrt(3)*np.tan(a), x, a

# symbolic: derivatives of exp(i Phi) with Phi' = nu/r
t, r = sp.symbols('t r')
G = sp.Function('G')(t)
v, v1, v2, v3 = [sp.diff(G, t, k) for k in (1, 2, 3, 4)]
J = sp.I
claimed = [v, v**2-J*r*v1, v**3-3*J*r*v*v1-r**2*v2,
           v**4-6*J*r*v**2*v1-r**2*(4*v*v2+3*v1**2)+J*r**3*v3]
for n in range(1, 5):
    lhs = (-J*r)**n*sp.diff(sp.exp(J*G/r), t, n)*sp.exp(-J*G/r)
    assert sp.simplify(sp.expand(lhs-claimed[n-1])) == 0
# symbolic: static sphere averages
d_, e_, u_, z_ = sp.symbols('d e u z')
c2, s2 = (z_+1/z_)**2/4, -(z_-1/z_)**2/4
stat = d_*u_**2-(1-u_**2)*d_*((1+e_)*c2+(1-e_)*s2)/2
target = [0, d_**2*(3+e_**2)/15, 2*d_**3*(1-e_**2)/35, d_**4*(3+e_**2)**2/105]
for n in range(1, 5):
    avg = sp.integrate(sp.expand(sp.expand(stat)**n).coeff(z_, 0), (u_, -1, 1))/2
    assert sp.expand(avg-target[n-1]) == 0

delta, eta, larmor = -8.0, 0.6, 100.0
A = tensor(delta, eta)
print(f"input: delta = {delta:.1f} kHz, eta = {eta:.1f}, Larmor = {larmor:.0f} MHz")
print(f"magic angle = {np.degrees(MAGIC):.4f} deg")
print("principal values xx, yy, zz = %.2f, %.2f, %.2f kHz" % tuple(np.diag(A)))
print(f"tr A^2 = {np.trace(A@A):.3f} kHz^2, tr A^3 = {np.trace(A@A@A):.3f} kHz^3")
f0 = formula(delta, eta, 0)
print(f"static M2 = {f0[2]:.5f} kHz^2, M3 = {f0[3]:.5f} kHz^3, M4 = {f0[4]:.3f} kHz^4")

# one crystallite: signal from direct quadrature of the phase
al, be, P, k0 = np.radians(30), np.radians(50), 64, 5
AR1 = rot(al, be) @ A @ rot(al, be).T
nu = lambda p: np.einsum('pi,ij,pj->p', field(p, MAGIC), AR1, field(p, MAGIC))
xg, wg = np.polynomial.legendre.leggauss(8)
h = 2*np.pi/P
cum = np.concatenate([[0], np.cumsum([h/2*wg @ nu(h*(j+.5)+h/2*xg) for j in range(2*P)])])
assert abs(cum[P]) < 1e-11
g0 = k0*h
b = field(g0, MAGIC)[0]
b1 = np.array([-b[1], b[0], 0.]); b2 = np.array([-b[0], -b[1], 0.])
n0, n1, n2 = b@AR1@b, 2*b@AR1@b1, 2*(b1@AR1@b1+b@AR1@b2)
print(f"crystallite alpha = 30 deg, beta = 50 deg, gamma = {np.degrees(g0):.3f} deg")
single = []
for nur in (2.0, 4.0):
    s = np.array([np.exp(1j*(cum[k:k+P]-cum[k])/nur) for k in range(P)])
    amp = np.fft.fft(s, axis=1)/P
    N, I, nh = lines(AR1[None], nur, P=P)
    assert np.allclose(amp.mean(0), I[0], atol=1e-12)
    m2, m3 = [(amp[k0]*(N*nur)**n).sum() for n in (2, 3)]
    assert abs(m2-(n0**2-1j*nur*n1)) < 1e-6
    assert abs(m3-(n0**3-3j*nur*n0*n1-nur**2*n2)) < 1e-6
    car = [(I[0]*(N*nur)**n).sum() for n in (2, 3)]
    grid = nu(h*np.arange(P))
    assert np.allclose(car, [(grid**2).mean(), (grid**3).mean()], atol=1e-8)
    single.append(m3)
    print(f" nur {nur:.0f} kHz fixed gamma: M2 = {m2:.3f} kHz^2, M3 = {m3:.3f} kHz^3")
    print(f" nur {nur:.0f} kHz gamma-averaged: M2 = {car[0]:.4f} kHz^2, M3 = {car[1]:.4f} kHz^3")
    y = np.linspace(0, 3, 301)[:, None]
    bound = np.exp(-abs(N)*y+(2*abs(nh[0, 1])*np.sinh(y)+abs(nh[0, 2])*np.sinh(2*y))/nur).min(0)
    assert np.all(np.sqrt(I[0]) <= bound+1e-14) and bound[20] < 1e-4
assert abs(single[0]-single[1]) > 1 and abs(car[0]-f0[2]) > 0.1
for th in (MAGIC, 0.7):
    nh = lines(AR1[None], 2.0, th)[2][0]
    assert np.allclose(nh[:4], [AR1[2, 2]*(1.5*np.cos(th)**2-.5),
        np.sin(2*th)*(AR1[0, 2]-1j*AR1[1, 2])/2,
        np.sin(th)**2*((AR1[0, 0]-AR1[1, 1])/2-1j*AR1[0, 1])/2, 0], atol=1e-12)

# powder: second-order tensor average and Fourier weights
AR, w = powder(A, 8, 12)
gam = np.array([rot(2*np.pi*k/8, 0) for k in range(8)])
full = np.array([g @ AR @ g.T for g in gam])
I3 = np.eye(3)
iso = np.trace(A@A)/10*(np.einsum('ik,jl->ijkl', I3, I3)+np.einsum('il,jk->ijkl', I3, I3)
                        - 2/3*np.einsum('ij,kl->ijkl', I3, I3))
assert np.allclose(np.einsum('q,gqij,gqkl->ijkl', w, full, full)/8, iso, atol=1e-10)
nh = lines(AR, 2.0)[2]
w1, w2 = w @ abs(nh[:, 1])**2, w @ abs(nh[:, 2])**2
assert np.allclose([w1, w2], [f0[2]/3, f0[2]/6], rtol=1e-10)
print(f"<|nu_1|^2> = {w1:.5f} kHz^2, <|nu_2|^2> = {w2:.5f} kHz^2")

# powder intensities and moments
fine, coarse = powder(A, 56, 96), powder(A, 40, 64)
inten = {}
for nur in (2.0, 4.0):
    N, I, _ = lines(fine[0], nur)
    inten[nur] = fine[1] @ I
    assert np.allclose(inten[nur], coarse[1] @ lines(coarse[0], nur)[1], atol=1e-8)
for n in range(-6, 7):
    print(f"I_{n:+d}: {inten[2.0][n]:.6f} at 2 kHz, {inten[4.0][n]:.6f} at 4 kHz")
for nur in (1.0, 2.0, 4.0, 16.0, 64.0):
    m, _ = moments(A, nur)
    assert np.allclose(m, formula(delta, eta, nur), rtol=1e-9, atol=1e-9)
    print(f"nur {nur:.0f} kHz: M2 {m[2]:.5f} kHz^2, M3 {m[3]:.5f} kHz^3, M4 {m[4]:.3f} kHz^4")
If = coarse[1] @ lines(coarse[0], 200.0)[1]
assert np.allclose([If[1]+If[-1], If[2]+If[-2]],   # next correction is of order M2/nur^2
                   [2*f0[2]/3/200**2, f0[2]/12/200**2], rtol=5e-3)
print(f"nur 200 kHz: I1+I-1 = {If[1]+If[-1]:.4e}, limit {2*f0[2]/3/200**2:.4e}")
print(f"nur 200 kHz: I2+I-2 = {If[2]+If[-2]:.4e}, limit {f0[2]/12/200**2:.4e}")
th = np.radians(40)
m, order2 = moments(A, 3.0, th)
assert np.allclose(m, formula(delta, eta, 3.0, th), rtol=1e-9, atol=1e-9)
assert abs(order2-(1-(1.5*np.cos(th)**2-.5)**2)*f0[2]) < 1e-9
print(f"theta 40 deg, nur 3 kHz: M2 {m[2]:.5f} kHz^2, M3 {m[3]:.5f} kHz^3, M4 {m[4]:.3f} kHz^4")
print(f" same, sum (N nur)^2 I_N = {order2:.5f} kHz^2")

# inversion on random tensors, against diagonalization
rng = np.random.default_rng(1)
for _ in range(12):
    B = rng.normal(size=(3, 3))*2; B = B+B.T; B -= np.trace(B)/3*I3
    ev = np.linalg.eigvalsh(B); srt = ev[np.argsort(abs(ev))]
    m, _ = moments(B, rng.uniform(2, 10))
    d, e, x, _ = invert(m[2], m[3])
    assert x <= 1+1e-12
    assert np.allclose([d, e], [srt[2], (srt[0]-srt[1])/srt[2]], atol=1e-7)
    assert np.allclose(np.sort(np.roots([1, 0, -15*m[2]/4, -35*m[3]/8]).real), ev, atol=1e-7)
assert abs(moments(tensor(-8, 1), 3.0)[0][3]) < 1e-9

def central(I, nur, nmax):
    keep = abs(N) <= nmax
    p, f = I[keep]/I[keep].sum(), N[keep]*nur
    return p @ (f-p@f)**2, p @ (f-p@f)**3

m2, m3 = central(inten[2.0], 2.0, 60)
d, e, x, a = invert(m2, m3)
assert np.allclose([d, e], [delta, eta], atol=1e-8)
print(f"recovery at 2 kHz: x = {x:.6f}, angle = {np.degrees(a):.4f} deg, sqrt(5 M2) = {np.sqrt(5*m2):.5f} kHz")
print(f"cubic coefficients: 15 M2/4 = {15*m2/4:.4f} kHz^2, 35 M3/8 = {35*m3/8:.4f} kHz^3")
print(f"recovered delta = {d:.5f} kHz = {1e3*d/larmor:.3f} ppm, eta = {e:.5f}")
roots = np.sort(np.roots([1, 0, -15*m2/4, -35*m3/8]).real)
print("roots = %.4f, %.4f, %.4f kHz" % tuple(roots))
print("roots = %.2f, %.2f, %.2f ppm" % tuple(roots*1e3/larmor))
prev = 0
for nmax in (4, 6, 8):
    t2, t3 = central(inten[2.0], 2.0, nmax)
    assert prev < t2 < m2
    prev = t2
    dt, et, xt, _ = invert(t2, t3)
    lost = 1-inten[2.0][abs(N) <= nmax].sum()
    print(f"|N|<={nmax}: lost {lost:.2e}, M2 {t2:.4f} kHz^2, M3 {t3:.4f} kHz^3")
    print(f"   x {xt:.4f}, delta {dt:.4f} kHz, eta {et:.4f}")

# conditioning, from the forward map x(eta)
def xfwd(ee):
    f = formula(delta, ee, 0)
    return invert(f[2], f[3])[2]
for ee in (0.6, 0.1):
    f = formula(delta, ee, 0)
    _, _, xx, aa = invert(f[2], f[3])
    slope = -(3+ee*ee)/(3*np.sqrt(3)*np.sin(3*aa))
    assert abs(slope*(xfwd(ee+1e-5)-xfwd(ee-1e-5))/2e-5-1) < 1e-6
    dp, ep, _, _ = invert(f[2], 0.99*f[3])
    print(f"eta {ee}: x {xx:.5f}, deta/dx {slope:.4f}; M3 1% low: delta {dp:.4f} kHz, eta {ep:.4f}")
assert abs(np.sqrt(2*(1-xfwd(0.02))/3)/0.02-1) < 1e-3
print("done: every assertion held")
```

Running it gives:

```
input: delta = -8.0 kHz, eta = 0.6, Larmor = 100 MHz
magic angle = 54.7356 deg
principal values xx, yy, zz = 6.40, 1.60, -8.00 kHz
tr A^2 = 107.520 kHz^2, tr A^3 = -245.760 kHz^3
static M2 = 14.33600 kHz^2, M3 = -18.72457 kHz^3, M4 = 440.402 kHz^4
crystallite alpha = 30 deg, beta = 50 deg, gamma = 28.125 deg
 nur 2 kHz fixed gamma: M2 = 40.469-11.036j kHz^2, M3 = -285.884+210.614j kHz^3
 nur 2 kHz gamma-averaged: M2 = 21.8874 kHz^2, M3 = -34.8880 kHz^3
 nur 4 kHz fixed gamma: M2 = 40.469-22.072j kHz^2, M3 = -371.203+421.227j kHz^3
 nur 4 kHz gamma-averaged: M2 = 21.8874 kHz^2, M3 = -34.8880 kHz^3
<|nu_1|^2> = 4.77867 kHz^2, <|nu_2|^2> = 2.38933 kHz^2
I_-6: 0.001523 at 2 kHz, 0.000011 at 4 kHz
I_-5: 0.007390 at 2 kHz, 0.000121 at 4 kHz
I_-4: 0.026814 at 2 kHz, 0.001256 at 4 kHz
I_-3: 0.076022 at 2 kHz, 0.008536 at 4 kHz
I_-2: 0.131306 at 2 kHz, 0.058206 at 4 kHz
I_-1: 0.122115 at 2 kHz, 0.156262 at 4 kHz
I_+0: 0.158702 at 2 kHz, 0.515881 at 4 kHz
I_+1: 0.267336 at 2 kHz, 0.221815 at 4 kHz
I_+2: 0.143124 at 2 kHz, 0.032158 at 4 kHz
I_+3: 0.049928 at 2 kHz, 0.005213 at 4 kHz
I_+4: 0.012611 at 2 kHz, 0.000485 at 4 kHz
I_+5: 0.002341 at 2 kHz, 0.000050 at 4 kHz
I_+6: 0.000404 at 2 kHz, 0.000004 at 4 kHz
nur 1 kHz: M2 14.33600 kHz^2, M3 -18.72457 kHz^3, M4 469.074 kHz^4
nur 2 kHz: M2 14.33600 kHz^2, M3 -18.72457 kHz^3, M4 555.090 kHz^4
nur 4 kHz: M2 14.33600 kHz^2, M3 -18.72457 kHz^3, M4 899.154 kHz^4
nur 16 kHz: M2 14.33600 kHz^2, M3 -18.72457 kHz^3, M4 7780.434 kHz^4
nur 64 kHz: M2 14.33600 kHz^2, M3 -18.72457 kHz^3, M4 117880.914 kHz^4
nur 200 kHz: I1+I-1 = 2.3889e-04, limit 2.3893e-04
nur 200 kHz: I2+I-2 = 2.9871e-05, limit 2.9867e-05
theta 40 deg, nur 3 kHz: M2 14.33600 kHz^2, M3 -18.72457 kHz^3, M4 600.331 kHz^4
 same, sum (N nur)^2 I_N = 12.26331 kHz^2
recovery at 2 kHz: x = 0.539949, angle = 19.1066 deg, sqrt(5 M2) = 8.46640 kHz
cubic coefficients: 15 M2/4 = 53.7600 kHz^2, 35 M3/8 = -81.9200 kHz^3
recovered delta = -8.00000 kHz = -80.000 ppm, eta = 0.60000
roots = -8.0000, 1.6000, 6.4000 kHz
roots = -80.00, 16.00, 64.00 ppm
|N|<=4: lost 1.20e-02, M2 13.1600 kHz^2, M3 -13.8228 kHz^3
   x 0.4532, delta -7.5721 kHz, eta 0.6655
|N|<=6: lost 3.85e-04, M2 14.2621 kHz^2, M3 -18.1344 kHz^3
   x 0.5270, delta -7.9651 kHz, eta 0.6099
|N|<=8: lost 7.13e-06, M2 14.3337 kHz^2, M3 -18.6977 kHz^3
   x 0.5393, delta -7.9987 kHz, eta 0.6005
eta 0.6: x 0.53995, deta/dx -0.7682; M3 1% low: delta -7.9941 kHz, eta 0.6041
eta 0.1: x 0.98507, deta/dx -3.3649; M3 1% low: delta -7.9912 kHz, eta 0.1290
done: every assertion held
```
